A branch-free solver for undoped films with two independent gates

The potential in an undoped semiconductor film between two independent gates can be written with trigonometric functions for some biases and hyperbolic functions for others. Both forms are one formula. Let u be the potential in units of the thermal voltage, z the depth divided by the film thickness, and u0 = u(0) the value at the surface facing the higher gate. Then

u(z) = u0 − 2 ln[C(pz²) + b z S(pz²)]

C(p) = Σ pⁿ/(2n)!,  S(p) = Σ pⁿ/(2n+1)!,  n = 0, 1, 2, …

b = γ1(g1 − u0)/2,  p = b² − (k/2) exp(u0)

Here g1 is the scaled gate voltage, γ1 a capacitance ratio and k a scaled intrinsic density, all defined below. C and S are entire functions, and p may have either sign. The condition at the second gate leaves one equation for u0, which is increasing and convex and has one root. No branch has to be chosen before solving.

**The model**

Atomic units are used in the algebra. The film has thickness d and permittivity ε_s, and θ is the thermal energy. Assume that the potential ψ varies only across the film, that the mobile charge consists of electrons with Boltzmann statistics, that their quasi-Fermi potential V is constant across the film, and that the interfaces carry no charge. Electrons are negative, so Poisson's equation is

d²ψ/dx² = (4π n_i/ε_s) exp[(ψ − V)/θ]

With u = (ψ − V)/θ and z = x/d this becomes

u'' = k e^u,  k = 4π n_i d²/(ε_s θ)

In the insulator before the first surface, of thickness t1, the potential slope is (ψ(0) − V1)/t1, where V1 is the gate voltage less its work-function offset. Continuity of displacement equates ε_ox times this slope to ε_s dψ/dx. At the second surface the insulator slope is (V2 − ψ(d))/t2. Hence

u'(0) = γ1(u0 − g1),  u'(1) = γ2(g2 − u1)

where u1 = u(1), γi = ε_ox d/(ε_s ti) and gi = (Vi − V)/θ.

**What goes wrong with two branches**

Multiply u'' = k e^u by 2u' and integrate:

u'² = 2k e^u + 4p

The constant p compares two pressures. Since u'²/2 − k e^u = 2p, it is proportional to the field energy density minus the electron gas pressure. A positive p means that the field term wins, and then u' cannot vanish.

The direct method sets p = β² or p = −β², writes hyperbolic or trigonometric solutions, and solves for β. It must know the sign of p before it has the solution. It also has a defect at the crossing. If the remaining condition is F(p) = 0, its derivative with respect to β is ±2β F'(p), which vanishes at β = 0. When the root lies at p = 0 and F' is nonzero there, F ≈ ±F'β² and a Newton step gives

β − F'β²/(2F'β) = β/2

The error is merely halved at each step, instead of being squared. The singularity belongs to the variable β, not to the electrostatics.

**One linear equation for both signs**

Put w = e^(−u/2). Then w' = −(u'/2)w, and a second derivative gives

w'' = (−u''/2 + u'²/4)w = (−k e^u/2 + k e^u/2 + p)w = p w

The nonlinear term has cancelled. The first integral becomes

w'² − p w² = k/2

Conversely, these two relations return Poisson's equation:

u'' = −2(w''/w − w'²/w²) = 2(w'² − p w²)/w² = k e^u

The solution of w'' = p w with value 1 and slope 0 at z = 0 is C(pz²); the one with value 0 and slope 1 is z S(pz²). For p > 0, C = cosh √p and S = sinh √p/√p. For p < 0 the same series give cos √(−p) and sin √(−p)/√(−p).

Newton's method also needs derivatives. Termwise differentiation gives dC/dp = S/2. Multiplying the n-th term of S by 2n+1 turns it into the n-th term of C, so 2p dS/dp + S = C, or

K = dS/dp = (C − S)/(2p) = Σ (n+1)pⁿ/(2n+3)!

This is where the series is needed. Near zero C − S is about p/3, while C and S are each near 1, so rounding errors in K grow as 1/|p|. For p between 1 and 2 times 10⁻¹⁰ the closed form was wrong by up to 6·10⁻⁶ relative to K. C and S themselves need care only at p = 0, where the closed form of S reads 0/0.

I use twelve series terms for |p| < 1 and closed forms elsewhere. That is still a choice of evaluation method, but it selects between two ways of computing the same function. The unknown, the equation and its derivative do not change.

**Where to start**

One could begin at either surface, but the choice affects rounding. Label the gates so that g1 ≥ g2. Then u'(0) ≤ 0. To see this, suppose u'(0) > 0. The first gate condition gives u0 > g1. Because u'' > 0, the slope stays positive and u1 > u0. The second condition, with positive slope, gives u1 < g2 ≤ g1 < u0, a contradiction.

Thus b = −u'(0)/2 = γ1(g1 − u0)/2 is nonnegative, and w'(0) = b w(0). The first integral at z = 0 reads 4b² = 2k exp(u0) + 4p, which gives the stated p explicitly. With C, S and K evaluated at p, define

D = w(1)/w(0) = C + bS

E = w'(1)/w(0) = pS + bC

The second line follows from

d/dz C(pz²) = 2pz S(pz²)/2 = pz S(pz²)

d/dz [z S(pz²)] = S + 2pz²K = C

with S, K and C in the last line evaluated at pz². Therefore

u1 = u0 − 2 ln D,  u'(1) = −2E/D

For p > 0 the two terms of D add. In this case, starting at the lower gate would make b negative, and for large p D would be a small difference of large numbers. If the film charge is weak, |b| is close to √p, and C − √p S = e^(−√p) is formed from terms of size e^(√p)/2. Rounding is amplified by about e^(2√p)/2. In the example below, for 21 back-gate voltages from −0.2 to 0 V, the low-gate start gave errors up to 8.5·10⁻¹⁰ relative to D.

**The scalar equation and its safe domain**

The second gate condition is

R(u0) = −2E/D + γ2(u0 − 2 ln D − g2) = 0

A trial u0 is admissible if w stays positive throughout the film; a zero of w is a divergence of u. For p ≥ 0 and b ≥ 0 there is no zero. For p < 0, w is a sinusoid whose zeros are π/√(−p) apart. If p ≤ −π², this spacing is at most 1 and a zero must fall inside the film. If −π² < p < 0, at most one zero fits, and it changes the sign of w. The complete test is therefore p > −π² and D > 0.

To see how R behaves, let v = ∂u/∂u0 at fixed z. Differentiating Poisson's equation and the first gate condition gives

v'' = k e^u v,  v(0) = 1,  v'(0) = γ1

So v is positive and convex, v' ≥ γ1 and v ≥ 1 + γ1 z. It follows that

R' = v'(1) + γ2 v(1) ≥ γ1 + γ2 + γ1γ2 > 0

The second sensitivity q = ∂²u/∂u0² obeys q'' = k e^u(q + v²), with zero value and slope at z = 0. Hence q and q' are nonnegative and R'' ≥ 0.

These facts also prove existence. Since R' has a positive lower bound, R tends to −∞ as u0 → −∞. Since v > 0, raising u0 raises the whole profile, so inadmissible values lie above all admissible ones. If u0 = g1 is admissible, then u'(0) = 0, convexity gives u'(1) > 0 and u1 > g1 ≥ g2, and R > 0. Otherwise the admissible range ends where u1 and u'(1) diverge upward, and R → +∞. In both cases there is one root.

**The iteration**

The derivative follows from the chain rule. With primes now denoting d/du0,

b' = −γ1/2

p' = 2bb' − (k/2)exp(u0) = −γ1 b − (k/2)exp(u0)

D' = p'(S/2 + bK) + b'S

E' = p'(S + pK + bS/2) + b'C

R' = −2[E'/D − (E/D)(D'/D)] + γ2(1 − 2D'/D)

The procedure is as follows.

1. Order the gates so that g1 ≥ g2. Try u0 = g1 − 1, g1 − 2, g1 − 4 and so on until the trial is admissible and R < 0. This is the lower bound; g1 is the upper bound.
2. Start at g1. If a trial is inadmissible, make it the upper bound and move to the midpoint.
3. Otherwise use the sign of R to update a bound, and take u0 − R/R'. If that leaves the bracket, take the midpoint.
4. Stop when |R/R'| is below 10⁻¹²(1 + |u0|).

Convexity makes the Newton part reliable. A tangent lies below a convex curve, so a step from the right of the root does not overshoot it, and a step from the left lands at or beyond it, where the bracket catches an excessive jump.

As a trial over a wider range, 500 random devices had gate voltages between −0.5 and 1.0 V, films of 5 to 30 nm and oxides of 0.8 to 5 nm. The median was 11 evaluations and the maximum 27, including the search for the lower bound. This range tests the solver, not the physics: when both gates are negative, holes outnumber electrons and the electron-only model does not describe the film. For extreme fields cosh √p can overflow; multiplying C and S by e^(−√p) leaves E/D unchanged, and √p is then added back to ln D.

**Charge without subtraction**

Gauss's law gives the electron charge as the difference of the surface slopes. In a weakly charged film these are nearly equal and their difference loses digits. A direct integral avoids this. Let h(z) = z S(pz²). Since h'' = ph and w'' = pw, the combination h'w − hw' is constant, and its value at z = 0 is w(0). Thus

(h/w)' = (h'w − hw')/w² = w(0)/w²

Integrating from 0 to 1 and dividing by w(0),

∫ e^u dz = ∫ dz/w² = S(p)/[w(0)w(1)] = S(p) exp[(u0 + u1)/2]

The sheet density is N = n_i d S(p) exp[(u0 + u1)/2]. With the front gate at 0.1 V and the back gate between −0.1 and 0.05 V, subtracting slopes gave errors up to 9·10⁻⁹ relative to a quadrature of the profile; the product formula agreed to 7·10⁻¹⁶. This compares the arithmetic only: with the back gate at −0.1 V, the holes that the model omits would carry about 30% as much charge as the electrons.

**Two limits and the crossing**

When the charge is negligible, p ≈ b² and D ≈ e^(√p), so u1 ≈ u0 − 2√p. This is the linear potential of an empty film.

For identical gates and insulators, u1 = u0 and D = 1. Put p = −4α². Then b = (1 − C)/S = 2α(1 − cos 2α)/sin 2α = 2α tan α, and

(k/2)exp(u0) = b² − p = 4α²/cos²α

Strong inversion drives α towards π/2 and p towards −π². At the central minimum u' = 0, so (k/2)exp(u_min) = −p < π². The centre therefore saturates below ln(2π²/k), while the surface potential can keep rising.

At p = 0, w is linear and D = 1 + b, E = b. The crossing is given by

b = √(k/2) exp(u0/2)

g2 = u0 − 2 ln(1 + b) − 2b/[γ2(1 + b)]

It does not mark the disappearance of a potential minimum from the film. That happens when u'(1) = 0, where p = −(k/2)exp(u1) is still negative.

**A silicon fin**

Take rough typical values: a 10 nm silicon film, a 1 nm front oxide, a 2 nm back oxide, 300 K, n_i = 10¹⁰ cm⁻³, and relative permittivities 11.7 and 3.9. Both gates have midgap work functions, and V = 0. Then k = 5.982·10⁻⁸, γ1 = 3.333 and γ2 = 1.667. The front gate is held at 0.6 V.

The crossing has a front potential of 0.52757 V. With thermal voltage 0.025852 V,

b = 3.3333 × (0.6 − 0.52757)/(2 × 0.025852) = 4.670

ψ_back = 0.52757 − 2 × 0.025852 × ln 5.670 = 0.43785 V

V2 = 0.43785 − 0.025852 × 2 × 4.670/(1.6667 × 5.670) = 0.4123 V

The sweep gives, in V, V and cm⁻² for the last three columns:

V2 (V) | p | ψ_front | ψ_back | N
0.600 | −4.30 | 0.530 | 0.513 | 2.44·10¹²
0.412 | 0 | 0.528 | 0.438 | 1.29·10¹²
0.400 | 0.50 | 0.527 | 0.432 | 1.23·10¹²
0.200 | 13.8 | 0.517 | 0.315 | 5.41·10¹¹
0.000 | 35.9 | 0.498 | 0.186 | 1.87·10¹¹
−0.200 | 65.8 | 0.472 | 0.052 | 5.14·10¹⁰

Each case took 10 to 12 evaluations, with no penalty at p = 0. The slopes dp/dV2 just above and below the crossing, over 0.1 mV, are −39.54 and −39.56 V⁻¹. A collocation solution of the original nonlinear problem agreed with all six profiles to 3·10⁻¹⁰ thermal voltages.

In the first row, √4.30015 = 2.0737 and S = sin(2.0737)/2.0737 = 0.4225. Since n_i d = 10⁴ cm⁻²,

N = 10⁴ × 0.4225 × exp[(0.53047 + 0.51262)/(2 × 0.025852)] = 2.44·10¹² cm⁻²

At V2 = −0.2 V, the potential falls from the front with scaled slope near 2√p = 16.2. The classical electron layer is then about 10/16.2 = 0.62 nm thick. Lowering the back gate reduces N both by lowering the front potential and by squeezing this layer.

**What real devices change**

That thickness exposes the weakest assumption. Electrons with wavelength λ = √(2π/mθ) in a flat film with hard walls have Boltzmann subband sum Σ exp(−πλ²n²/4d²) ≈ d/λ − 1/2, against d/λ classically. The walls thus remove a width λ/2 in total. For silicon's six valleys, with rough masses 0.92 and 0.19 and a (100) surface, the surviving fraction is 0.596 in this film, so about 2 nm is lost at each wall. A 0.62 nm layer cannot be treated classically.

Subbands computed in the fixed classical potential give 0.44 of the classical charge at V2 = 0.6 V and 0.077 at −0.2 V. To let the potential respond, multiply k by this ratio r, which is equivalent to adding ln r to both g1 and g2. The estimated densities become 2.0·10¹² and 4.2·10⁹ cm⁻²: a 17% reduction in the first case and a factor of 12 in the second. This is an estimate, since the real correction varies with depth and a single ratio cannot reproduce the change in the potential's shape. Solving for the subbands and the potential self-consistently, with the same masses and hard walls, gives 1.84·10¹² and 4.2·10⁹ cm⁻². The first reduction is then 24% rather than 17%, while the second estimate holds. These figures depend on the walls and the surface orientation. With a 3.1 eV oxide barrier and an oxide mass of 0.4 in place of hard walls, the self-consistent densities are 1.91·10¹² and 5.5·10⁹ cm⁻², and the second reduction is a factor of 9. With hard walls and (110) surfaces, which are common on fin side walls, they are 1.80·10¹² and 2.6·10⁹ cm⁻², and that factor is 20. In the fixed classical potential, Fermi statistics change the subband charge by less than 2%.

The other effects sized here are smaller or affect different quantities. At 358 K, with the gate voltages, work functions and a rough 1.12 eV gap held fixed, the classical N rises by 15% at V2 = 0.6 V and by a factor of 2.5 at −0.2 V. The hole charge at −0.2 V is about 2·10⁻⁹ of the classical electron charge. Residual doping of 10¹⁵ cm⁻³ adds a fixed charge of 10⁹ cm⁻², which changes each scaled surface slope by no more than about 0.006. Oxide fields reach 1.3 MV/cm, well below a rough breakdown field of 10 MV/cm. For the 1 nm oxide at V2 = 0.6 V, a rectangular barrier of roughly 3.1 eV, a tunnelling mass of 0.4 and an attempt rate equal to the thermal energy divided by Planck's constant give a gate leakage of some tens of A/cm², a current that the model leaves out. Other reasonable attempt rates change this figure by a factor of three or four either way.

The cases with unequal gate voltages require electrically separate gates, so they do not describe a fin with a single gate wrapped around it. All cases require a channel much longer than the source-drain screening length, roughly 5 to 6 nm here. In a shorter channel the potential is no longer one-dimensional, and the solver gives an accurate answer to the wrong electrostatic problem. The numerical output below lists the values of the sweep at higher resolution.

Computed values

```
film, oxides: 10.0, 1.0, 2.0 nm; T 300.0 K
n_i 1.0e+10 cm^-3; permittivities 11.7, 3.9
front gate 0.6 V; thermal voltage 0.025852 V
k 5.98249e-08; gam1 3.33333; gam2 1.66667 (no unit)
p=0 crossing: back gate 0.412302 V; b 4.66973
  front potential there 0.527567 V
  dp/dVg2 above, below: -39.5380, -39.5605 1/V
Vg2 V | p | psi front V | psi back V | N cm^-2 | steps
 0.60000   -4.30015 0.530467 0.512623 2.44023e+12 12
 0.40000    0.50374 0.527217 0.431573 1.22843e+12 11
 0.41230   -0.00000 0.527567 0.437853 1.28579e+12 11
 0.20000   13.77752 0.517292 0.315174 5.41435e+11 10
 0.00000   35.94133 0.498316 0.185983 1.87356e+11 11
-0.20000   65.84182 0.471754 0.051725 5.13739e+10 10
du1/du0 at Vg2=0.6 V: 40.034
entire functions, max error 3.7e-15
closed K near p=1e-10, max rel. error 6.1e-06
profile vs collocation, max 2.6e-10 (units kT/e)
charge vs collocation, max rel. 5.4e-11
low-gate start, max rel. error 8.5e-10
weak charge: formula 6.7e-16, subtraction 9.1e-09 (rel.)
500 random devices: median 11, max 27 steps; Gauss error 1.9e-08
flat-film quantum/classical: 0.5961, formula 0.5961
Vg2=0.6 V: quantum/classical charge
  Boltzmann 0.4458, Fermi 0.4385 (fixed psi)
  gate shift 21.31 mV; N with feedback 2.0155e+12 cm^-2
Vg2=-0.2 V: quantum/classical charge
  Boltzmann 0.0766, Fermi 0.0766 (fixed psi)
  gate shift 66.41 mV; N with feedback 4.2382e+09 cm^-2
holes/electrons at Vg2=-0.2 V: 1.62e-09
residual doping 1e+15 cm^-3: 1.0e+09 cm^-2
largest oxide fields: front 1.282, back 1.259 MV/cm
oxide barrier 3.1 eV, mass 0.4: WKB 1.1e-05
  rough gate leakage at Vg2=0.6 V: 2.7e+01 A/cm^2
at 358.0 K (gap 1.12 eV): n_i 4.36e+11 cm^-3
  N at Vg2=0.6, -0.2 V: 2.8098e+12, 1.2599e+11 cm^-2
source-drain screening length, rough: 4.74 nm
```
